**Plane-wave storage for the occupied orbitals of a 64-atom silicon cell**

The program tests the estimate $M=16N_{\rm occ}V(2E_{\rm cut})^{3/2}/(6\pi^2)$ bytes, where $N_{\rm occ}$ is the number of doubly occupied orbitals, $V$ the cell volume and $E_{\rm cut}$ the kinetic-energy cutoff, with $V$ and $E_{\rm cut}$ in atomic units. It obtains 256 valence electrons from the GTH-PADE pseudopotential and asserts that they fill 128 orbitals. Explicit counts of plane waves on 512 k-points and at $\mathbf k=0$ are asserted to lie within 2% of the formula, and the mesh mean within 0.03%; the largest deviation found is 0.54%. The formula gives 26.75 MB, and an array allocated for the count at $\mathbf k=0$ occupies 26.90 MB. Further assertions compare the scaling with cell size and cutoff with new explicit counts, and a skewed cell of equal volume with the formula. The rule for an alias-free density grid is tested on a small sphere against a direct double sum, including its failure with one point fewer per edge. The output also sizes real-space grids, projectors, work arrays, spinors and several k-points, which the 27 MB does not include.

## Program and output

```python
"""
Result under test: the occupied orbitals of a 64-atom silicon cell need
    M = 16 bytes * N_occ * V * (2 E_cut)**1.5 / (6 pi**2), about 27 MB,
per k-point at E_cut = 10 hartree.
V: cell volume (bohr^3); N_occ: doubly occupied valence orbitals;
E_cut: largest kinetic energy |k+G|^2/2 of a kept plane wave;
G: reciprocal-lattice vector; k: Bloch vector. 1 MB = 10**6 bytes.
Explicit plane-wave counts and an allocated array test the formula.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.fft import next_fast_len
from pyscf.pbc import gto

BOHR = const.value("Bohr radius") * 1e10
HARTREE = const.value("Hartree energy in eV")
lattice_ang = const.value("lattice parameter of silicon") * 1e10
lattice = lattice_ang / BOHR
cutoff = 10.0
MB = 1e6


def count_waves(cell, energy_cutoff, kappa=(0.0, 0.0, 0.0)):
    """Count kept waves explicitly; kappa is k in reciprocal-cell units."""
    reciprocal = 2 * np.pi * np.linalg.inv(cell).T
    radius = np.sqrt(2 * energy_cutoff)
    limits = np.floor(radius * np.linalg.norm(cell, axis=1)
                      / (2 * np.pi)).astype(int) + 1
    axes = [np.arange(-m, m + 1) + s for m, s in zip(limits, kappa)]
    points = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    waves = points @ reciprocal
    kinetic = 0.5 * np.einsum("ij,ij->i", waves, waves)
    return int(np.count_nonzero(kinetic <= energy_cutoff))


def sphere_estimate(volume, energy_cutoff):
    return volume * (2 * energy_cutoff) ** 1.5 / (6 * np.pi**2)


# Build the cell and obtain the valence electrons from a pseudopotential.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis_sites = np.vstack([fcc, fcc + 0.25])
sites = [(np.array(shift) + site) * lattice_ang
         for shift in itertools.product(range(2), repeat=3)
         for site in basis_sites]
silicon = gto.Cell()
silicon.atom = [("Si", tuple(site)) for site in sites]
silicon.a = np.eye(3) * 2 * lattice_ang
silicon.unit = "A"
silicon.basis = "gth-szv"
silicon.pseudo = "gth-pade"
silicon.mesh = [21, 21, 21]
silicon.verbose = 0
silicon.build(dump_input=False, parse_arg=False)
n_atoms = silicon.natm
n_electrons = int(silicon.nelectron)
n_occ = n_electrons // 2
assert n_atoms == 64 and n_electrons == 256 and n_occ == 128

# Compare the continuous estimate with explicit counts.
edge = 2 * lattice
cube = np.eye(3) * edge
volume = edge**3
g_max = np.sqrt(2 * cutoff)
n_estimate = sphere_estimate(volume, cutoff)
n_gamma = count_waves(cube, cutoff)
mesh_axis = (np.arange(8) + 0.5) / 8 - 0.5
counts = np.array([count_waves(cube, cutoff, kappa)
                   for kappa in itertools.product(mesh_axis, repeat=3)])
# The finite k-mesh leaves a small surface error in the average.
assert abs(counts.mean() / n_estimate - 1) < 3e-4
all_counts = np.append(counts, n_gamma)
largest_deviation = np.max(np.abs(all_counts / n_estimate - 1))
assert largest_deviation < 0.02

primitive = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
skew_cell = np.diag([4, 4, 2]) @ primitive
assert np.isclose(abs(np.linalg.det(skew_cell)), volume)
n_skew = count_waves(skew_cell, cutoff)
assert abs(n_skew / n_estimate - 1) < 0.02

# Measure the bytes of a real array holding the coefficients at k = 0.
bytes_number = np.dtype(np.complex128).itemsize
storage = bytes_number * n_occ * n_estimate
coefficients = np.empty((n_occ, n_gamma), dtype=np.complex128)
storage_gamma = coefficients.nbytes
assert abs(storage_gamma / storage - 1) < 0.02
assert abs(storage / MB - 27) < 0.5

# Test growth with cell size and cutoff by new explicit counts.
n_216 = count_waves(np.eye(3) * 3 * lattice, cutoff)
occ_216 = 216 * n_electrons // n_atoms // 2
size_ratio = occ_216 * n_216 / (n_occ * n_gamma)
assert abs(size_ratio / (216 / 64) ** 2 - 1) < 0.02
n_double = count_waves(cube, 2 * cutoff)
cutoff_ratio = n_double / n_gamma
assert abs(cutoff_ratio / 2**1.5 - 1) < 0.02
lattice_change = sphere_estimate((1.01 * edge)**3, cutoff) / n_estimate - 1

# Test the alias-free density grid against a direct double sum.
rng = np.random.default_rng(4)
small_radius = 1.6
small_points = [p for p in itertools.product(range(-3, 4), repeat=3)
                if (p[0] + .5)**2 + p[1]**2 + p[2]**2 <= small_radius**2]
amplitudes = (rng.normal(size=len(small_points))
              + 1j * rng.normal(size=len(small_points)))
direct_density = {}
for p, c_p in zip(small_points, amplitudes):
    for q, c_q in zip(small_points, amplitudes):
        difference = tuple(np.subtract(p, q))
        direct_density[difference] = (direct_density.get(difference, 0)
                                      + c_p * np.conj(c_q))


def density_error(n_grid):
    box = np.zeros((n_grid,) * 3, dtype=complex)
    for p, c_p in zip(small_points, amplitudes):
        box[tuple(np.mod(p, n_grid))] = c_p
    orbital = np.fft.ifftn(box) * n_grid**3
    density = np.fft.fftn(abs(orbital)**2) / n_grid**3
    return max(abs(density[tuple(np.mod(d, n_grid))] - value)
               for d, value in direct_density.items())


small_grid = 2 * int(np.floor(2 * small_radius)) + 1
assert density_error(small_grid) < 1e-11
assert density_error(small_grid - 1) > 1e-3

# Check the conjugate pairing of coefficients of a real function.
real_field = rng.normal(size=(7, 7, 7))
field_coefficients = np.fft.fftn(real_field)
reverse = (-np.arange(7)) % 7
paired = field_coefficients[np.ix_(reverse, reverse, reverse)]
assert np.allclose(paired, field_coefficients.conj())

# Size storage omitted from the one-array estimate.
grid_minimum = 2 * int(np.floor(g_max * edge / np.pi)) + 1
grid_points = next_fast_len(grid_minimum)
grid_one = bytes_number * grid_points**3
grid_all = n_occ * grid_one
pseudo_data = silicon._pseudo["Si"]
projectors_atom = sum((2 * ell + 1) * channel[1]
                      for ell, channel in enumerate(pseudo_data[5:]))
n_projectors = n_atoms * projectors_atom
projector_storage = bytes_number * n_projectors * n_estimate
half_storage = bytes_number * n_occ * (n_gamma + 1) // 2
spinor_storage = bytes_number * n_electrons * 2 * n_estimate
shifted_mesh = set(itertools.product((-1, 1), repeat=3))
k_pairs = {max(k, tuple(-x for x in k)) for k in shifted_mesh}
assert len(k_pairs) == 4

print(f"Lattice parameter: {lattice_ang:.4f} angstrom")
print(f"Cube edge: {edge * BOHR:.4f} angstrom")
print(f"Cell volume: {volume * BOHR**3:.2f} angstrom^3")
print(f"Atoms: {n_atoms}")
print(f"Valence electrons: {n_electrons}")
print(f"Occupied orbitals: {n_occ}")
print(f"Cutoff: {cutoff:.1f} hartree = {cutoff * HARTREE:.2f} eV")
print(f"Sphere radius: {g_max / BOHR:.4f} 1/angstrom")
print(f"Plane waves, formula: {n_estimate:.1f}")
print(f"Plane waves, k = 0: {n_gamma}")
print(f"k-points in counting mesh: {len(counts)}")
print(f"Plane waves, mesh mean: {counts.mean():.1f}")
print(f"Plane waves, mesh minimum: {counts.min()}")
print(f"Plane waves, mesh maximum: {counts.max()}")
print(f"Largest deviation, mesh and k = 0: {100*largest_deviation:.2f} %")
print(f"Plane waves, skew cell at k = 0: {n_skew}")
print(f"Bytes per complex number: {bytes_number}")
print(f"Storage per orbital: {storage / n_occ / MB:.4f} MB")
print(f"Storage, formula: {storage/MB:.2f} MB = {storage/2**20:.2f} MiB")
print(f"Storage, allocated at k = 0: {storage_gamma / MB:.2f} MB")
print(f"Plane waves, 216 atoms at k = 0: {n_216}")
print(f"Occupied orbitals, 216 atoms: {occ_216}")
print(f"Storage ratio, 216 to 64 atoms, counted: {size_ratio:.3f}")
print(f"Storage ratio, 216 to 64 atoms, law: {(216 / 64)**2:.3f}")
print(f"Plane waves, doubled cutoff at k = 0: {n_double}")
print(f"Storage ratio, doubled cutoff, counted: {cutoff_ratio:.3f}")
print(f"Storage ratio, doubled cutoff, law: {2**1.5:.3f}")
print(f"Storage change for +1% lattice, formula: {100 * lattice_change:.2f} %")
print(f"Minimum density grid per edge: {grid_minimum} points")
print(f"Chosen FFT grid per edge: {grid_points} points")
print(f"One orbital on FFT grid: {grid_one / MB:.3f} MB")
print(f"All orbitals on FFT grid: {grid_all / MB:.1f} MB")
print(f"FFT-grid to sphere storage ratio: {grid_all / storage:.2f}")
print(f"Projectors per atom: {projectors_atom}")
print(f"Projectors in cell: {n_projectors}")
print(f"Stored projectors: {projector_storage / MB:.2f} MB")
print(f"Orbitals plus H-psi array: {2 * storage / MB:.2f} MB")
print(f"Real-orbital storage at k = 0: {half_storage / MB:.2f} MB")
print(f"Noncollinear spinor storage: {spinor_storage / MB:.2f} MB")
print(f"k-points in paired 2x2x2 mesh: {len(k_pairs)}")
print(f"Storage for these k-points: {len(k_pairs) * storage / MB:.2f} MB")
print("tests ok")
```

It prints:

```
Lattice parameter: 5.4310 angstrom
Cube edge: 10.8620 angstrom
Cell volume: 1281.55 angstrom^3
Atoms: 64
Valence electrons: 256
Occupied orbitals: 128
Cutoff: 10.0 hartree = 272.11 eV
Sphere radius: 8.4511 1/angstrom
Plane waves, formula: 13062.5
Plane waves, k = 0: 13133
k-points in counting mesh: 512
Plane waves, mesh mean: 13061.4
Plane waves, mesh minimum: 13036
Plane waves, mesh maximum: 13094
Largest deviation, mesh and k = 0: 0.54 %
Plane waves, skew cell at k = 0: 13117
Bytes per complex number: 16
Storage per orbital: 0.2090 MB
Storage, formula: 26.75 MB = 25.51 MiB
Storage, allocated at k = 0: 26.90 MB
Plane waves, 216 atoms at k = 0: 43867
Occupied orbitals, 216 atoms: 432
Storage ratio, 216 to 64 atoms, counted: 11.273
Storage ratio, 216 to 64 atoms, law: 11.391
Plane waves, doubled cutoff at k = 0: 37073
Storage ratio, doubled cutoff, counted: 2.823
Storage ratio, doubled cutoff, law: 2.828
Storage change for +1% lattice, formula: 3.03 %
Minimum density grid per edge: 59 points
Chosen FFT grid per edge: 60 points
One orbital on FFT grid: 3.456 MB
All orbitals on FFT grid: 442.4 MB
FFT-grid to sphere storage ratio: 16.54
Projectors per atom: 5
Projectors in cell: 320
Stored projectors: 66.88 MB
Orbitals plus H-psi array: 53.50 MB
Real-orbital storage at k = 0: 13.45 MB
Noncollinear spinor storage: 107.01 MB
k-points in paired 2x2x2 mesh: 4
Storage for these k-points: 107.01 MB
tests ok
```
